# Ward-Dutton terminal charges and the 40/60 split in a long-channel MOSFET: verification in Python

```python
"""Ward-Dutton terminal charges of a long-channel n-MOSFET.

Result under test: i_D = I_T + dQ_D/dt and i_S = -I_T + dQ_S/dt, with
Q_D = W*int((x/L) q dx), Q_S = W*int((1-x/L) q dx), q < 0 the electron
charge per area. I_T is the steady-current formula at instantaneous voltages.
In quasi-static saturation Q_D : Q_S = 40 : 60.
Scaled variables: x/L, h = -q/(C*U0), voltage/U0, time*mu*U0/L^2,
current/(W*mu*C*U0^2/L), charge/(W*L*C*U0); U0 is a reference overdrive.
eta = 1 - V_D/U is 1 at zero drain voltage and 0 at pinch-off.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma, iv


def drain_charge(eta):
    return -(4 + 8*eta + 12*eta**2 + 6*eta**3) / (15*(1 + eta)**2)


def source_charge(eta):
    return -(6 + 12*eta + 8*eta**2 + 4*eta**3) / (15*(1 + eta)**2)


def steady_profile(x, h_source, h_drain):
    return np.sqrt(h_source**2 - (h_source**2 - h_drain**2)*x)


# Closed charges against their defining integrals.
for eta in (0.0, 0.2, 0.5, 0.8, 1.0):
    qd = -quad(lambda x: x*steady_profile(x, 1, eta), 0, 1)[0]
    qs = -quad(lambda x: (1-x)*steady_profile(x, 1, eta), 0, 1)[0]
    assert abs(qd - drain_charge(eta)) < 1e-7
    assert abs(qs - source_charge(eta)) < 1e-7

# Both charges stop responding to drain voltage at pinch-off.
step = 1e-5
for charge in (drain_charge, source_charge):
    assert abs((charge(step) - charge(0.0))/step) < 1e-4

# Chebyshev collocation: differentiation matrix and quadrature weights.
order = 28
index = np.arange(order + 1)
nodes = (1 - np.cos(np.pi*index/order))/2
scale = np.ones(order + 1)
scale[[0, -1]] = 2
scale *= (-1.0)**index
separation = nodes[:, None] - nodes[None, :]
derivative = np.outer(scale, 1/scale)/(separation + np.eye(order + 1))
derivative -= np.diag(derivative.sum(axis=1))
moments = np.zeros(order + 1)
moments[0] = 1
weights = np.linalg.solve(
    np.polynomial.legendre.legvander(2*nodes - 1, order).T, moments)


def simulate(gate, drain, initial, times):
    """Solve continuity; also accumulate terminal current minus transport."""
    def full_profile(t, interior):
        return np.concatenate(([gate(t)], interior, [gate(t) - drain(t)]))

    def rate(t, state):
        h = full_profile(t, state[:-2])
        current = -0.5*(derivative @ (h*h))
        h_rate = -(derivative @ current)
        transport = 0.5*(h[0]**2 - h[-1]**2)
        return np.concatenate((h_rate[1:-1],
                               [current[-1] - transport,
                                -current[0] + transport]))

    start = np.concatenate((initial[1:-1], [0, 0]))
    sol = solve_ivp(rate, (times[0], times[-1]), start, method="Radau",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    profiles = np.array([full_profile(t, y[:-2])
                         for t, y in zip(sol.t, sol.y.T)])
    return profiles, sol.y[-2], sol.y[-1]


# A wrong starting profile must relax to the claimed steady profile.
relaxed, _, _ = simulate(lambda t: 1.0, lambda t: 0.6, 1 - 0.6*nodes,
                         np.array([0.0, 20.0]))
profile_error = np.max(abs(relaxed[-1] - steady_profile(nodes, 1, 0.4)))
assert profile_error < 1e-6


def driven_channel(speed):
    def gate(t):
        return 1 + 0.15*(1 - np.cos(6*speed*t))

    def drain(t):
        return 0.4 + 0.15*(1 - np.cos(4*speed*t))

    times = np.linspace(0, 3/speed, 31)
    profiles, into_drain, into_source = simulate(
        gate, drain, steady_profile(nodes, 1, 0.6), times)
    actual_d = -(profiles*nodes) @ weights
    actual_s = -(profiles*(1 - nodes)) @ weights
    exact_error = max(np.max(abs(into_drain - actual_d + actual_d[0])),
                      np.max(abs(into_source - actual_s + actual_s[0])))
    half_total = (actual_d + actual_s)/2
    equal_error = np.max(abs(into_drain - half_total + half_total[0]))
    eta = 1 - drain(times)/gate(times)
    closed_d = gate(times)*drain_charge(eta)
    closed_s = gate(times)*source_charge(eta)
    static_error = max(np.max(abs(into_drain - closed_d + closed_d[0])),
                       np.max(abs(into_source - closed_s + closed_s[0])))
    return exact_error, equal_error, static_error, np.ptp(into_drain)


exact_error, equal_error, fast_static_error, fast_swing = driven_channel(1.0)
assert exact_error < 1e-5
assert equal_error > 1e-2
slow_error = driven_channel(0.02)[2]
slower_error = driven_channel(0.01)[2]
assert slow_error < 5e-3
assert 1.9 < slow_error/slower_error < 2.1


def saturated_response(s):
    """Small gate signal: channel current at drain and source ends."""
    terms = [1.0 + 0j]
    for k in range(1, 60):
        terms.append(terms[-1]*s/((1 + 1.5*k)*(1.5*k)))
    terms = np.array(terms)
    powers = 1 + 1.5*np.arange(60)
    return 1/terms.sum(), (powers*terms).sum()/terms.sum()


# Series against the Bessel solution, then its low-frequency charges.
s_test = 5j
argument = 4*np.sqrt(s_test)/3
bessel_drain = ((argument/2)**(2/3)/gamma(5/3)/iv(2/3, argument))
assert abs(saturated_response(s_test)[0] - bessel_drain) < 1e-10
small = 1e-4
drain_end, source_end = saturated_response(1j*small)
dynamic_d = drain_end.imag/small
dynamic_s = -source_end.imag/small
assert abs(dynamic_d - drain_charge(0)) < 1e-6
assert abs(dynamic_s - source_charge(0)) < 1e-6


def drain_fraction(charge, position_rate, end_voltage):
    """Linear-weight drain share; position_rate is proportional to dx/dV."""
    v = np.linspace(0, end_voltage, 20001)
    q, r = charge(v), position_rate(v)
    x = cumulative_trapezoid(r, v, initial=0)
    x /= x[-1]
    return trapezoid(x*q*r, v)/trapezoid(q*r, v)


# Rough typical silicon device inputs, in SI units.
length = width = 20e-6
oxide = 20e-9
mobility = 500e-4
overdrive = 1.0
drain_voltage = 2.0
temperature = 300.0
doping = 3e21
intrinsic = 1e16
saturation_speed = 1e5
mobility_loss = 0.1
overlap = 0.2e-6
built_in = 0.9
barrier = 3.1
oxide_mass = 0.42
plane_mass = 0.19
valleys = 2
ramp = 1e6
frequency = 1e6
eps_ox = 3.9*const.epsilon_0
eps_si = 11.7*const.epsilon_0
e = const.e

cap_area = eps_ox/oxide
cap_total = width*length*cap_area
current = 0.5*mobility*cap_area*width/length*overdrive**2
q_drain = cap_total*overdrive*drain_charge(0)
q_source = cap_total*overdrive*source_charge(0)
time_unit = length**2/(mobility*overdrive)
transit = -(q_drain + q_source)/current
share = q_drain/(q_drain + q_source)


def ideal(v):
    return overdrive - v


ideal_share = drain_fraction(ideal, ideal, overdrive)
assert abs(ideal_share - share) < 1e-6
thermal = const.k*temperature/e
diffusion_300 = drain_fraction(ideal, lambda v: ideal(v) + thermal, overdrive)
diffusion_400 = drain_fraction(
    ideal, lambda v: ideal(v) + const.k*400/e, overdrive)
pure_diffusion = drain_fraction(ideal, lambda v: np.ones_like(v), overdrive)
assert abs(pure_diffusion - 1/3) < 1e-6

surface_potential = 2*thermal*np.log(doping/intrinsic)
body_factor = np.sqrt(2*e*eps_si*doping)/cap_area


def with_body(v):
    return overdrive - v - body_factor*(
        np.sqrt(surface_potential + v) - np.sqrt(surface_potential))


body_end = brentq(with_body, 0, overdrive)
body_share = drain_fraction(with_body, with_body, body_end)
mobility_share = drain_fraction(
    ideal, lambda v: ideal(v)/(1 + mobility_loss*ideal(v)), overdrive)

critical_voltage = saturation_speed/mobility*length
velocity_end = critical_voltage*(np.sqrt(1 + 2*overdrive/critical_voltage) - 1)
scaled_current = ((overdrive*velocity_end - velocity_end**2/2)
                  / (1 + velocity_end/critical_voltage))
velocity_share = drain_fraction(
    ideal, lambda v: ideal(v)/scaled_current - 1/critical_voltage,
    velocity_end)

pinch_length = np.sqrt(2*eps_si*(drain_voltage - overdrive)/(e*doping))
junction_field = np.sqrt(2*e*doping*(drain_voltage + built_in)/eps_si)
depletion = np.sqrt(2*e*eps_si*doping*surface_potential)
oxide_field = (cap_area*overdrive + depletion)/eps_ox
oxide_drop = oxide_field*oxide
assert oxide_drop < barrier
tunnel_exponent = (4*np.sqrt(2*oxide_mass*const.m_e)*(barrier*e)**1.5
                   / (3*e*const.hbar*oxide_field)
                   * (1 - (1 - oxide_drop/barrier)**1.5))
tunnel_log = -tunnel_exponent/np.log(10)
mean_field = (depletion + cap_area*overdrive/2)/eps_si
layer_depth = thermal/mean_field
cap_loss = (layer_depth/eps_si)/(oxide/eps_ox + layer_depth/eps_si)
sheet_density = cap_area*overdrive/e
state_density = (valleys*plane_mass*const.m_e*const.k*temperature
                 / (np.pi*const.hbar**2))
filling = sheet_density/state_density
einstein_factor = filling/(1 - np.exp(-filling))
s_example = 2j*np.pi*frequency*time_unit
static_drain = 1 + drain_charge(0)*s_example
frequency_error = (abs(saturated_response(s_example)[0] - static_drain)
                   / abs(drain_charge(0)*s_example))

print("TESTS (scaled units; drive figures taken at the sample times)")
print(f"steady profile, largest error: {profile_error:.1e}")
print(f"fast drive, drain charge swing: {fast_swing:.4f}")
print(f"fast drive, linear-weight error: {exact_error:.1e}")
print(f"fast drive, equal-split error: {equal_error:.4f}")
print(f"fast drive, quasi-static error: {fast_static_error:.4f}")
print(f"slow drive (speed 0.02), static error: {slow_error:.3e}")
print(f"slow drive (speed 0.01), static error: {slower_error:.3e}")
print(f"small-signal drain charge: {dynamic_d:.6f}")
print(f"small-signal source charge: {dynamic_s:.6f}")
for eta in (1.0, 0.5, 0.0):
    part = drain_charge(eta)/(drain_charge(eta) + source_charge(eta))
    print(f"drain share at eta={eta:.1f}: {100*part:.2f} %")
print("SILICON DEVICE (rough inputs)")
print(f"length and width: {length*1e6:.0f} um")
print(f"oxide thickness: {oxide*1e9:.0f} nm")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"overdrive, drain voltage: {overdrive:.1f}, {drain_voltage:.1f} V")
print(f"temperature: {temperature:.0f} K")
print(f"acceptor density: {doping*1e-6:.1e} cm^-3")
print(f"oxide capacitance: {cap_area*100:.4f} uF/cm2")
print(f"total oxide capacitance: {cap_total*1e12:.4f} pF")
print(f"transport current: {current*1e6:.2f} uA")
print(f"drain charge: {q_drain*1e12:.4f} pC")
print(f"source charge: {q_source*1e12:.4f} pC")
print(f"total channel charge: {(q_drain+q_source)*1e12:.4f} pC")
print(f"C_dg: {-q_drain/overdrive*1e12:.4f} pF")
print(f"C_sg: {-q_source/overdrive*1e12:.4f} pF")
print(f"time unit, transit time: {time_unit*1e9:.2f}, {transit*1e9:.2f} ns")
print(f"gate ramp: {ramp*1e-6:.1f} V/us")
print(f"drain charging current: {q_drain/overdrive*ramp*1e6:.4f} uA")
print(f"source charging current: {q_source/overdrive*ramp*1e6:.4f} uA")
print("NEGLECTED EFFECTS")
print(f"drain share, diffusion 300 K: {100*diffusion_300:.2f} %")
print(f"drain share, diffusion 400 K: {100*diffusion_400:.2f} %")
print(f"drain share, pure diffusion: {100*pure_diffusion:.2f} %")
print(f"drain share, body charge: {100*body_share:.2f} %")
print(f"mobility loss coefficient: {mobility_loss:.1f} 1/V")
print(f"drain share, mobility loss: {100*mobility_share:.2f} %")
print(f"saturation velocity: {saturation_speed*100:.1e} cm/s")
print(f"linear-weight share, vel. sat.: {100*velocity_share:.2f} %")
print(f"pinch-off length estimate, gate omitted / L: {100*pinch_length/length:.2f} %")
print(f"overlap length: {overlap*1e6:.1f} um")
print(f"overlap / C_dg: {100*width*overlap*cap_area/(-q_drain/overdrive):.2f} %")
print(f"classical layer-depth capacitance loss at source end: {100*cap_loss:.2f} %")
print(f"upper bound on degenerate diffusion factor (all electrons in one two-valley subband): {einstein_factor:.3f}")
print(f"oxide field: {oxide_field*1e-8:.3f} MV/cm")
print(f"log10 oxide tunnelling factor: {tunnel_log:.1f}")
print(f"drain junction peak field, gate omitted: {junction_field*1e-8:.4f} MV/cm")
print(f"signal frequency: {frequency*1e-6:.1f} MHz")
print(f"drain charging-current error: {100*frequency_error:.2f} %")
print("PASS")
```

Running it gives:

```
TESTS (scaled units; drive figures taken at the sample times)
steady profile, largest error: 5.2e-15
fast drive, drain charge swing: 0.1774
fast drive, linear-weight error: 1.0e-11
fast drive, equal-split error: 0.0254
fast drive, quasi-static error: 0.0443
slow drive (speed 0.02), static error: 1.067e-03
slow drive (speed 0.01), static error: 5.335e-04
small-signal drain charge: -0.266667
small-signal source charge: -0.400000
drain share at eta=1.0: 50.00 %
drain share at eta=0.5: 44.76 %
drain share at eta=0.0: 40.00 %
SILICON DEVICE (rough inputs)
length and width: 20 um
oxide thickness: 20 nm
mobility: 500 cm2/Vs
overdrive, drain voltage: 1.0, 2.0 V
temperature: 300 K
acceptor density: 3.0e+15 cm^-3
oxide capacitance: 0.1727 uF/cm2
total oxide capacitance: 0.6906 pF
transport current: 43.16 uA
drain charge: -0.1842 pC
source charge: -0.2763 pC
total channel charge: -0.4604 pC
C_dg: 0.1842 pF
C_sg: 0.2763 pF
time unit, transit time: 8.00, 10.67 ns
gate ramp: 1.0 V/us
drain charging current: -0.1842 uA
source charging current: -0.2763 uA
NEGLECTED EFFECTS
drain share, diffusion 300 K: 39.63 %
drain share, diffusion 400 K: 39.52 %
drain share, pure diffusion: 33.33 %
drain share, body charge: 39.94 %
mobility loss coefficient: 0.1 1/V
drain share, mobility loss: 39.84 %
saturation velocity: 1.0e+07 cm/s
linear-weight share, vel. sat.: 40.18 %
pinch-off length estimate, gate omitted / L: 3.28 %
overlap length: 0.2 um
overlap / C_dg: 3.75 %
classical layer-depth capacitance loss at source end: 3.84 %
upper bound on degenerate diffusion factor (all electrons in one two-valley subband): 1.137
oxide field: 0.574 MV/cm
log10 oxide tunnelling factor: -91.5
drain junction peak field, gate omitted: 0.0519 MV/cm
signal frequency: 1.0 MHz
drain charging-current error: 0.92 %
PASS
```
